# Centrifugal load on a 20 nm resist line during spin drying: a program that tests the result

```python
# Result under test: the centrifugal load per sidewall area of a resist line,
#   q = density * width * omega^2 * radius   (sidewall normal along the radius),
# is below 1 Pa for a 20 nm line at 3000 rpm and 15 cm, and is negligible beside
# the one-sided capillary load  p_c = 2 * gamma * cos(theta) / space.
# omega: angular speed, gamma: surface tension, theta: contact angle,
# space: gap between neighbouring lines. SI units inside, engineering units printed.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


nm = 1e-9
# Inputs; material values are rough typical ones
width, space, height = 20 * nm, 20 * nm, 40 * nm
radius, rpm = 0.15, 3000.0
rho_resist, rho_water = 1200.0, 1000.0
gamma, theta = 0.072, np.radians(60.0)
film, ramp_time, column = 1e-6, 1.0, 0.01
tolman, temperature, air_molar_mass = 0.1 * nm, 295.0, 0.029

omega = 2 * np.pi * rpm / 60
alpha = omega / ramp_time
accel = omega**2 * radius
load = rho_resist * width * accel
p_cap = 2 * gamma * np.cos(theta) / space
ratio = load / p_cap

# Acceleration from second differences of the position in the complex plane
def position(t):
    return radius * np.exp(1j * (omega * t + alpha * t**2 / 2))

dt = 1e-5
second = (position(dt) - 2 * position(0.0) + position(-dt)) / dt**2
assert close(-second.real, accel, 1e-5)
assert close(second.imag, alpha * radius, 1e-4)

# Load from integrating the body force over a bar turned by an angle phi
nodes, weights = np.polynomial.legendre.leggauss(6)

def bar_load(phi, bar_height, length=1e-3):
    normal = np.array([np.cos(phi), np.sin(phi)])
    along = np.array([-np.sin(phi), np.cos(phi)])
    force = 0.0
    for xu, wu in zip(nodes, weights):
        for xv, wv in zip(nodes, weights):
            point = (np.array([radius, 0.0]) + xu * width / 2 * normal
                     + xv * length / 2 * along)
            volume = wu * width / 2 * wv * length / 2 * bar_height
            force += rho_resist * omega**2 * (point @ normal) * volume
    return force / (length * bar_height)

for phi in (0.0, 0.6, 1.2):
    for bar_height in (height, 3 * height):
        assert close(bar_load(phi, bar_height), load * np.cos(phi), 1e-6)

# Meniscus equation integrated from the middle of the space to the wall:
# the slope angle reached there must agree with the contact angle
def wall_slope(angle):
    pressure = 2 * gamma * np.cos(angle) / space
    curvature = pressure * space / gamma     # lengths in units of the space
    sol = solve_ivp(lambda x, y: [curvature * (1 + y[0]**2)**1.5],
                    (0.0, 0.5), [0.0], rtol=1e-10, atol=1e-12)
    return sol.y[0, -1]

for angle in (theta, np.radians(35.0), np.radians(80.0)):
    assert close(wall_slope(angle), 1 / np.tan(angle), 1e-6)

# Difference of two wet spaces whose capillary imbalance equals the load
def imbalance(x):
    return p_cap * (1 / (1 - x / 2) - 1 / (1 + x / 2))

delta_space = load * space**2 / (2 * gamma * np.cos(theta))
root = brentq(lambda x: imbalance(x) - load, 0.0, 1e-3, xtol=1e-16)
assert close(root * space, delta_space, 1e-5)
p_one_nm = imbalance(1 * nm / space)

# Base stress: moment of a uniform load, carried by a linear stress profile
stress_factor = 3 * (height / width)**2
moment = quad(lambda z: z, 0, height / nm)[0]
second_moment = quad(lambda x: x**2, -width / nm / 2, width / nm / 2)[0]
assert close(moment / second_moment * width / nm / 2, stress_factor, 1e-9)

# Pressure built up in a connected liquid column along the radius
def head(inner):
    return rho_water * omega**2 * (radius**2 - inner**2) / 2

for inner in (0.0, radius - column):
    numeric = quad(lambda r: rho_water * omega**2 * r, inner, radius)[0]
    assert close(head(inner), numeric, 1e-9)
trench = rho_water * accel * space
numeric = quad(lambda r: rho_water * omega**2 * r, radius - space, radius)[0]
assert close(trench, numeric, 1e-6)

# Film drag: solve u'' = -1 with no slip below and a free surface above;
# the wall slope is the wall stress in units of rho_water * accel * film
n = 50
d = 1.0 / n
matrix = (np.diag(-2.0 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
          + np.diag(np.ones(n - 1), -1))
matrix[-1, -2] = 2.0                         # zero slope at the free surface
u = np.linalg.solve(matrix, -d**2 * np.ones(n))
wall_stress = rho_water * accel * film
assert close((4 * u[0] - u[1]) / (2 * d), 1.0, 1e-9)
drag = wall_stress * (width + space) / height

# Air: dynamic pressure at the edge speed, as a generous scale
speed = omega * radius
rho_air = const.atm * air_molar_mass / (const.R * temperature)
air = rho_air * speed**2 / 2
assert close(quad(lambda v: rho_air * v, 0, speed)[0], air, 1e-9)

spin_up = rho_resist * width * alpha * radius
width_limit = 1.0 / (rho_resist * accel)
load_dense = 1500.0 * width * accel
meniscus_radius = space / (2 * np.cos(theta))

# The claims themselves
assert load < 1.0 and load_dense < 1.0 and load + trench < 1.0
assert ratio < 1e-6
assert max(drag, air, spin_up) < 1e-3 * p_cap
assert drag > 1.0                            # moving liquid can exceed 1 Pa
assert 0.1 * p_cap < head(0.0) < p_cap       # a long column is not negligible

print(f"line width: {width/nm:.0f} nm")
print(f"space: {space/nm:.0f} nm")
print(f"line height: {height/nm:.0f} nm")
print(f"radius: {radius*100:.0f} cm")
print(f"spin speed: {rpm:.0f} rpm")
print(f"resist density (rough): {rho_resist:.0f} kg/m3")
print(f"water density (rough): {rho_water:.0f} kg/m3")
print(f"surface tension (rough): {gamma*1e3:.0f} mN/m")
print(f"contact angle (rough): {np.degrees(theta):.0f} degrees")
print(f"angular speed: {omega:.2f} rad/s")
print(f"edge speed: {speed:.1f} m/s")
print(f"centripetal acceleration: {accel:.0f} m/s2")
print(f"acceleration / standard gravity: {accel/const.g:.0f}")
print(f"mass per sidewall area: {rho_resist*width:.2e} kg/m2")
print(f"centrifugal load: {load:.3f} Pa")
print(f"same at density 1500 kg/m3: {load_dense:.3f} Pa")
print(f"width at which load is 1 Pa: {width_limit/nm:.1f} nm")
print(f"meniscus radius: {meniscus_radius/nm:.1f} nm")
print(f"capillary load, one side wet: {p_cap/1e6:.2f} MPa")
print(f"centrifugal / capillary: {ratio:.2e}")
print(f"space difference balancing load: {delta_space/nm:.2e} nm")
print(f"capillary load, 1 nm difference: {p_one_nm/1e6:.3f} MPa")
print(f"base stress / load: {stress_factor:.0f}")
print(f"base stress, centrifugal: {stress_factor*load:.2f} Pa")
print(f"base stress, capillary: {stress_factor*p_cap/1e6:.1f} MPa")
print(f"liquid in one space, at most: {trench:.3f} Pa")
print(f"line plus liquid in one space: {load+trench:.3f} Pa")
print(f"film thickness (rough): {film*1e6:.0f} um")
print(f"film wall stress: {wall_stress:.1f} Pa")
print(f"film drag per sidewall area: {drag:.1f} Pa")
print(f"radial column length: {column*1e3:.0f} mm")
print(f"pressure of that column: {head(radius-column)/1e6:.3f} MPa")
print(f"pressure, column from axis: {head(0.0)/1e6:.2f} MPa")
print(f"column from axis / capillary: {head(0.0)/p_cap:.2f}")
print(f"spin-up time: {ramp_time:.0f} s")
print(f"spin-up load: {spin_up:.2e} Pa")
print(f"air temperature: {temperature:.0f} K")
print(f"air density: {rho_air:.2f} kg/m3")
print(f"air dynamic pressure: {air:.0f} Pa")
print(f"air dynamic pressure / capillary: {air/p_cap:.1e}")
print(f"Tolman length (rough): {tolman/nm:.1f} nm")
print(f"curvature correction: {100*tolman/meniscus_radius:.1f} percent")
print("success")
```

It prints:

```
line width: 20 nm
space: 20 nm
line height: 40 nm
radius: 15 cm
spin speed: 3000 rpm
resist density (rough): 1200 kg/m3
water density (rough): 1000 kg/m3
surface tension (rough): 72 mN/m
contact angle (rough): 60 degrees
angular speed: 314.16 rad/s
edge speed: 47.1 m/s
centripetal acceleration: 14804 m/s2
acceleration / standard gravity: 1510
mass per sidewall area: 2.40e-05 kg/m2
centrifugal load: 0.355 Pa
same at density 1500 kg/m3: 0.444 Pa
width at which load is 1 Pa: 56.3 nm
meniscus radius: 20.0 nm
capillary load, one side wet: 3.60 MPa
centrifugal / capillary: 9.87e-08
space difference balancing load: 1.97e-06 nm
capillary load, 1 nm difference: 0.180 MPa
base stress / load: 12
base stress, centrifugal: 4.26 Pa
base stress, capillary: 43.2 MPa
liquid in one space, at most: 0.296 Pa
line plus liquid in one space: 0.651 Pa
film thickness (rough): 1 um
film wall stress: 14.8 Pa
film drag per sidewall area: 14.8 Pa
radial column length: 10 mm
pressure of that column: 0.143 MPa
pressure, column from axis: 1.11 MPa
column from axis / capillary: 0.31
spin-up time: 1 s
spin-up load: 1.13e-03 Pa
air temperature: 295 K
air density: 1.20 kg/m3
air dynamic pressure: 1330 Pa
air dynamic pressure / capillary: 3.7e-04
Tolman length (rough): 0.1 nm
curvature correction: 0.5 percent
success
```
